# Water needed to gel and fully condense a trialkoxysilane

## Problem

Organosilicate low-k films can be made from trialkoxysilanes, $\mathrm{R'Si(OR)_3}$. The three alkoxy groups can react with water and join silicon atoms through siloxane links, Si–O–Si. The group $\mathrm{R'}$ stays on the silicon and takes no part in the reactions.

Let $r$ be the number of water molecules supplied per silicon, and let $p$ be the fraction of the original alkoxy groups that have become ends of siloxane links. Assume that all the water is finally consumed in forming links, so that neither free water nor silanol (SiOH) remains.

1. Find how many water molecules one siloxane link costs, and express $r$ in terms of $p$.
2. Assume that all groups react independently and with equal probability, that finite molecules contain no rings, and that the number of silicons is very large. Show that the gel point requires $r=0.75$. What fraction of the silicon belongs to the gel beyond this point?
3. Show that complete condensation requires $r=1.5$. Does this result depend on the gel model?
4. For 100 g of methyltrimethoxysilane, find the water needed in both cases, and the masses of resin and methanol at complete condensation.
5. Estimate how far rings, residual silanol and unequal reactivity can move the gel point.

## Solution

### 1. The water account

Three reactions matter. Hydrolysis replaces an alkoxy group by a silanol:

$$\mathrm{SiOR+H_2O\to SiOH+ROH}.$$

Condensation then forms a link, releasing either water or alcohol:

$$\mathrm{SiOH+SiOH\to SiOSi+H_2O},$$

$$\mathrm{SiOH+SiOR\to SiOSi+ROH}.$$

On the first condensation route, two hydrolysis steps consume two waters and the condensation returns one. On the second route, one hydrolysis step consumes one water and none is returned. Either way the net reaction is

$$\mathrm{2\,SiOR+H_2O\to SiOSi+2\,ROH}.$$

One link therefore costs one water molecule.

The same result can be written as a conservation law, which also covers incomplete reaction. Let $a$, $h$, $s$ and $w$ be the numbers of alkoxy groups, silanols, siloxane links and free water molecules, all per silicon. The changes in $w+h+s$ are

- hydrolysis: $-1+1+0=0$;
- water-producing condensation: $+1-2+1=0$;
- alcohol-producing condensation: $0-1+1=0$.

At the start $w=r$ and $h=s=0$, so at all later times

$$w+h+s=r. \tag{1}$$

If all the water has gone into links, then $w=h=0$ and $s=r$.

It remains to count the links. There are three original groups per silicon, of which $3p$ have become link ends. Each link has two ends, so

$$s=\frac{3p}{2}. \tag{2}$$

Combining this with $s=r$ gives

$$r=\frac{3p}{2},\qquad p=\frac{2r}{3}. \tag{3}$$

Since $p\le1$, the assumption of complete water consumption can hold only for $r\le1.5$. If more water is supplied, some must remain as free water or silanol.

### 2. The ideal gel point

Choose a silicon at random and ask how many silicons its molecule contains on average. A molecule of $n$ silicons is chosen with a probability proportional to $n$, so this is the weight-average size, $n_w$.

The chosen silicon has three groups, each linked with probability $p$. It therefore has $3p$ neighbours on average. Each neighbour has already used one group for the link through which it was reached. Two groups remain, so it leads to $2p$ new silicons on average. The same factor applies at every further step. Because finite molecules have no rings, no silicon is counted twice, and

$$n_w=1+3p\left[1+2p+(2p)^2+\cdots\right].$$

For $2p<1$ the geometric series has the sum $1/(1-2p)$. Hence

$$n_w=1+\frac{3p}{1-2p}=\frac{1-2p+3p}{1-2p}=\frac{1+p}{1-2p}. \tag{4}$$

The average size diverges when $2p\to1$. This is the gel point: each silicon reached through a link then leads, on average, to one further silicon. Thus

$$p_{\rm gel}=\frac12,$$

and equation (3) gives

$$r_{\rm gel}=\frac32\cdot\frac12=0.75.$$

Half of the original groups are still alkoxy groups at this point. Gelation does not require every group to react; it requires enough links for the branching to sustain itself.

Equation (4) can also be written in terms of the water dose. With $p=2r/3$,

$$n_w=\frac{1+2r/3}{1-4r/3}=\frac{3+2r}{3-4r}.$$

At $r=0$ this gives $n_w=1$, as it should for separate monomers. At $r=0.6$ it gives $n_w=4.2/0.6=7$. The molecules are still small on average at 80 % of the gel-point dose, and most of the growth comes close to the threshold.

**Beyond the gel point.** Let $v$ be the probability that a given group does not lead to an infinite network. This happens if the group is unlinked, with probability $1-p$. It also happens if the group is linked and both remaining groups of the next silicon fail to lead to the network, with probability $pv^2$. Therefore

$$v=1-p+pv^2. \tag{5}$$

Moving all terms to one side and factorizing gives

$$pv^2-v+1-p=(v-1)\left[pv-(1-p)\right]=0.$$

The roots are $v=1$ and $v=(1-p)/p$. To choose between them, let $v_m$ be the probability that the branch ends within $m$ steps. Then $v_0=0$ and $v_{m+1}=1-p+pv_m^2$. The sequence rises from zero. It cannot pass the smaller root, because the right-hand side increases with $v_m$ and maps that root onto itself. The limit is therefore the smaller root. For $p<1/2$ this is $v=1$, and there is no gel. For $p>1/2$ it is

$$v=\frac{1-p}{p}.$$

A silicon lies outside the gel if all three of its groups fail to reach the network. The gel fraction is thus

$$G=1-v^3=1-\left(\frac{1-p}{p}\right)^3,\qquad p>\frac12. \tag{6}$$

At $p=0.6$, which corresponds to $r=0.9$, we have $v=2/3$ and $G=1-8/27=0.704$. About 70 % of the silicon already belongs to the network.

Just above threshold, write $p=1/2+\varepsilon$ with $\varepsilon\ll1$. Then

$$v=\frac{1/2-\varepsilon}{1/2+\varepsilon}\approx1-4\varepsilon,\qquad G\approx12\varepsilon.$$

Since $\varepsilon=2(r-0.75)/3$, this becomes $G\approx8(r-0.75)$ to leading order. The linear form holds only close to the threshold: at $r=0.8$ it gives 0.40, while equation (6) with $v=7/8$ gives $G=1-343/512=0.33$. The gel fraction starts from zero, so $r=0.75$ marks the threshold itself; a finite gel fraction needs a somewhat larger dose.

### 3. Complete condensation

Complete condensation means that all original groups have become link ends, so $p=1$. Equation (3) gives

$$r_{\rm full}=\frac32\cdot1=1.5.$$

The overall reaction per silicon is

$$\mathrm{R'Si(OR)_3+1.5\,H_2O\to R'SiO_{1.5}+3\,ROH}.$$

The oxygen count in the product has the same origin: each silicon has three bridging oxygens and shares each of them with one other silicon.

This result does not depend on the gel model. It uses the conservation law (1) and the link count (2), and neither assumes anything about which silicons are joined. If more than 1.5 waters per silicon are supplied and condensation is complete, equation (1) leaves $w=r-1.5$ as free water.

Complete condensation does require rings. A connected molecule of $N$ silicons without rings has $N-1$ links. A connected, fully condensed structure has $1.5N$ links, and so contains

$$1.5N-(N-1)=0.5N+1$$

independent rings. In the ideal model these rings lie in the infinite network, while finite molecules remain free of them.

Nor does complete condensation prove that a gel has formed. Place eight silicons at the corners of a cube and a siloxane link along each of its 12 edges. Every silicon has three links, and there are $12/8=1.5$ links per silicon, yet the molecule is finite. The dose $r=1.5$ guarantees enough water for full condensation, but the connectivity decides whether the product is a network.

### 4. A batch of methyltrimethoxysilane

For $\mathrm{CH_3Si(OCH_3)_3}$ the molar mass is 136.22 g/mol. A batch of 100 g contains

$$n_{\rm Si}=\frac{100}{136.22}=0.7341\ \text{mol}$$

of silicon. With 18.015 g/mol for water, the two doses are

$$m_{\rm gel}=0.7341\times0.75\times18.015=9.92\ \text{g},$$

$$m_{\rm full}=0.7341\times1.5\times18.015=19.84\ \text{g}.$$

The fully condensed resin has the formula $\mathrm{CH_3SiO_{1.5}}$ and a molar mass of 67.12 g/mol per silicon. Its mass is

$$0.7341\times67.12=49.27\ \text{g}.$$

Three methanol molecules are released per silicon. With 32.04 g/mol, their mass is

$$0.7341\times3\times32.04\approx70.6\ \text{g}.$$

The resin weighs about half as much as the silane. The methanol outweighs the resin, and it has to leave the material, together with any added solvent, as the film dries.

### 5. What moves the gel point

**Rings.** A link that closes a small ring consumes water without enlarging the molecule. As a limiting model, suppose that all silicons first form rings of four silicons and four oxygens. Each silicon uses two groups within its ring and keeps one, so each ring is a unit with four remaining groups.

Let a fraction $q$ of these remaining groups link different rings at random. A ring reached through one link has three other groups, and the gel condition is $3q=1$. At the gel point there are $4q/2=2/3$ links between rings per ring, in addition to the four links inside it. Per silicon,

$$r=\frac{4+2/3}{4}=\frac76\approx1.17,\qquad p=\frac{2r}{3}=\frac79\approx0.78.$$

For the 100 g batch this is 15.4 g of water instead of 9.9 g. It is not an upper limit: if the material closes into cubes as described above, it never gels.

**Residual silanol.** Suppose that 10 % of the original groups are silanols at the gel point. This is $h=3\times0.10=0.30$ per silicon. With no free water, equation (1) gives

$$r=s+h=0.75+0.30=1.05,$$

or 13.9 g of water for the batch. This is a higher threshold only if these silanols stay unreacted; otherwise it describes the composition at the moment of gelation, not the smallest dose that gels. If the ring model applies as well, the dose becomes $1.167+0.30=1.467$ per silicon, or 19.4 g. This is 1.96 times the ideal gel-point dose, and almost the amount that would suffice for complete condensation.

The silanol content can be much larger when hydrolysis is fast. Take the rates per silicon, in relative units, as $100\,aw$ for hydrolysis, $h^2$ for water-producing condensation and $0.1\,ha$ for alcohol-producing condensation. Start with $a=3$ and $w=1.5$. Numerical integration of the rate equations gives $h=0.743$ and $w=0.007$ when the links reach $s=0.75$. Half of the supplied water is then not in links, and nearly all of that half is held as silanol. In this example a dose of 1.5 passes the ideal gel point while half of its water is still outside the links. It is not the smallest dose that gels: in this model, with irreversible steps, equal reactivity and no rings, the silanols condense too if given enough time, and any dose above 0.75 is then sufficient. If hydrolysis and condensation are reversible, some silanol and water remain at equilibrium, and by equation (1) the smallest gelling dose is larger than 0.75.

**Unequal reactivity.** Let $P_k$ be the fraction of silicons with $k$ links. A silicon reached through a link is found with a probability proportional to $k$, and it offers $k-1$ onward links. Without rings, and if links join silicons regardless of how many links each has, the gel condition is therefore

$$\frac{\sum_k k(k-1)P_k}{\sum_k kP_k}=1. \tag{7}$$

For independent groups the numerator is $6p^2$, because there are six ordered pairs of groups, each pair being linked with probability $p^2$. The denominator is $3p$, and the ratio is $2p$, as before.

Now suppose instead that every silicon forms its first link before any forms a second, and its second before any forms a third. The order of linking now affects which silicons are joined, so the threshold is best found directly. While $P_1+P_2=1$, all molecules are unbranched chains, and each silicon with one link is a chain end. The ratio in equation (7), $2P_2/(P_1+2P_2)$, reaches one at the same point as the direct argument: the chains become endless only when $P_1=0$, so that every silicon has two links. Then $s=2/2=1$ and the gel point moves to $r=1$. The opposite tendency lowers the gel point. As a simple example, let 40 % of the silicons have all three groups linked, at random among themselves, and let the rest have none. The ratio in equation (7) is then $6P_3/(3P_3)=2$, so a gel is present although $s=1.5\times0.4=0.6$ is below 0.75. The ratio equals 2 whatever fraction is chosen, so concentrating the links on a few silicons can bring the link count at gelation arbitrarily close to zero, with a correspondingly small gel fraction. The same number of links can thus be more or less effective, depending on how they are distributed.

**Excess water.** Suppose that three waters per silicon are supplied, one per methoxy group. This means 39.7 g for the 100 g batch. That is four times the ideal gel-point dose, and it exceeds the requirement for complete condensation by 19.8 g. Such a solution breaks the assumption that all water ends up in links, so its gel point cannot be read from the water dose alone. One must know the link count and how the links are arranged. The value 0.75 is the reference for random, ring-free linking with complete use of the water; with the ring and silanol contents chosen above, it moves to about 1.5. The stoichiometric requirement of 1.5 for complete condensation is unchanged, although moisture from the surroundings may supply part of it.

Numerical values quoted here were computed with a short program.
